\section{Cowley--Sze interface-state model of the Schottky barrier}

A metal faces an n-type semiconductor across a thin interfacial layer. Electronic states sit at the semiconductor surface, on the plane where the layer ends. The problems below find the barrier height $\phi_{Bn}$ from three ingredients: the charge in these states, the charge in the depletion region and the voltage across the layer.

\subsection*{Premises and conventions}

\begin{itemize}
\item The charge $q$ is positive, so an electron carries $-q$. Every $\phi$, and also $\chi$ and $\psi_s$, is in volts; multiplying by $q$ gives an energy. The gap $E_g$ is an energy.
\item The junction is in thermal equilibrium at zero bias, so one Fermi level $E_F$ runs through the metal, the interface states and the semiconductor.
\item The metal has work function $q\phi_M$ and the semiconductor has electron affinity $q\chi$. The barrier is $q\phi_{Bn}=E_c(0)-E_F$, with $E_c(0)$ the conduction-band edge at the semiconductor surface. Image-force lowering is left out.
\item In the neutral bulk, $E_c-E_F=q\phi_n$.
\item The layer has thickness $\delta$ and permittivity $\varepsilon_i$, and contains no charge and no dipole of its own. The semiconductor has permittivity $\varepsilon_s$ and a uniform density $N_d$ of ionised donors.
\item The interface states have a uniform density $D_{it}$ per area and energy across the gap. They are neutral as a set when filled up to the energy $q\phi_0$ above the valence-band edge at the surface. Their occupation is taken as a sharp step at $E_F$.
\end{itemize}

\subsection*{Problem 1: charge in the interface states}

\textbf{Problem.} Find the interface-state charge per area $Q_{ss}$ when the Fermi level lies inside the gap at the surface.

\textbf{Solution.} Measure the energy $E$ from the valence-band edge at the surface. The conduction-band edge is then at $E_g$, and the Fermi level is at $E_g-q\phi_{Bn}$.

Filling up to $q\phi_0$ gives zero charge by definition. The net charge is therefore that of the electrons added between $q\phi_0$ and the Fermi level:
\begin{equation}
Q_{ss}=-q\int_{q\phi_0}^{E_g-q\phi_{Bn}}D_{it}\,dE
=-qD_{it}\left(E_g-q\phi_0-q\phi_{Bn}\right).
\label{eq:qss}
\end{equation}

If the Fermi level lies above the neutral level, the bracket is positive and the states are negatively charged. If it lies below, electrons are missing, the bracket is negative and the charge is positive. Equation~\eqref{eq:qss} covers both cases. The charge vanishes at
\begin{equation}
\phi_{Bn}=\frac{E_g}{q}-\phi_0 .
\label{eq:neutral}
\end{equation}

\subsection*{Problem 2: charge in the depletion region}

\textbf{Problem.} Let $x$ run from the semiconductor surface into the bulk. Take the charge density as $qN_d$ for $0<x<W$ and zero beyond. Express the depletion charge per area $Q_{sc}$ through the band bending $\psi_s$, and relate $\psi_s$ to the barrier.

\textbf{Solution.} The field vanishes at $x=W$. Integrating Gauss's law from there towards the surface gives
\begin{equation}
\mathcal{E}(x)=-\frac{qN_d}{\varepsilon_s}(W-x).
\end{equation}
The field points towards the metal, so the electrostatic potential rises into the bulk. Its total rise is
\begin{equation}
\psi_s=-\int_0^W\mathcal{E}\,dx=\frac{qN_dW^2}{2\varepsilon_s}.
\end{equation}
Solving for $W$ and inserting it in $Q_{sc}=qN_dW$ yields
\begin{equation}
W=\sqrt{\frac{2\varepsilon_s\psi_s}{qN_d}},\qquad
Q_{sc}=\sqrt{2q\varepsilon_sN_d\psi_s}.
\label{eq:qsc}
\end{equation}

Electron energies follow $-q$ times the potential, so the conduction band is higher at the surface than in the bulk by $q\psi_s$. The two distances from the Fermi level are $q\phi_{Bn}$ at the surface and $q\phi_n$ in the bulk. Hence
\begin{equation}
\psi_s=\phi_{Bn}-\phi_n .
\label{eq:psis}
\end{equation}
Depletion requires $\psi_s>0$, that is, $\phi_{Bn}>\phi_n$.

\subsection*{Problem 3: voltage across the layer}

\textbf{Problem.} Let $\Delta$ be the potential at the semiconductor surface minus the potential at the metal surface. Write $\Delta$ first through the energy levels and then through the charges.

\textbf{Solution.} \emph{From the levels.} The local vacuum level follows the electron's electrostatic energy. At the metal surface it lies at $E_F+q\phi_M$. At the semiconductor surface it lies at
\begin{equation}
E_c(0)+q\chi=E_F+q\phi_{Bn}+q\chi .
\end{equation}
A higher potential means a lower electron energy, so the metal value minus the semiconductor value equals $q\Delta$:
\begin{equation}
\Delta=\phi_M-\chi-\phi_{Bn}.
\label{eq:droplevels}
\end{equation}

\emph{From the charges.} Put one face of a Gaussian box inside the layer and the other in the neutral bulk, where the field is zero. The box encloses $Q_{ss}+Q_{sc}$ per area. Count the layer field $\mathcal{E}_i$ as positive from metal to semiconductor. The outward normal on the layer face points to the metal, so
\begin{equation}
-\varepsilon_i\mathcal{E}_i=Q_{ss}+Q_{sc}.
\end{equation}
The layer is free of charge, which makes $\mathcal{E}_i$ uniform. Therefore
\begin{equation}
\Delta=-\mathcal{E}_i\delta=\frac{\delta}{\varepsilon_i}\left(Q_{ss}+Q_{sc}\right).
\label{eq:dropcharges}
\end{equation}
A positive total charge on the semiconductor side raises the potential there, in agreement with the sign of \eqref{eq:dropcharges}.

\subsection*{Problem 4: the barrier equation}

\textbf{Problem.} Combine the results of Problems 1 to 3 into an equation for $\phi_{Bn}$.

\textbf{Solution.} Equate \eqref{eq:droplevels} and \eqref{eq:dropcharges} and insert \eqref{eq:qss}:
\begin{equation}
\phi_M-\chi-\phi_{Bn}
=\frac{\delta}{\varepsilon_i}Q_{sc}
-\frac{q^2D_{it}\delta}{\varepsilon_i}
\left(\frac{E_g}{q}-\phi_0-\phi_{Bn}\right).
\label{eq:balance}
\end{equation}
Collect the terms in $\phi_{Bn}$, leaving $Q_{sc}$ as it stands:
\begin{equation}
\left(1+\frac{q^2D_{it}\delta}{\varepsilon_i}\right)\phi_{Bn}
=\phi_M-\chi+\frac{q^2D_{it}\delta}{\varepsilon_i}
\left(\frac{E_g}{q}-\phi_0\right)-\frac{\delta}{\varepsilon_i}Q_{sc}.
\end{equation}
Define
\begin{equation}
S=\frac{1}{1+q^2D_{it}\delta/\varepsilon_i},\qquad
1-S=S\,\frac{q^2D_{it}\delta}{\varepsilon_i}.
\label{eq:s}
\end{equation}
Multiplying by $S$ and using \eqref{eq:qsc} gives the Cowley--Sze result:
\begin{equation}
\phi_{Bn}=S(\phi_M-\chi)+(1-S)\left(\frac{E_g}{q}-\phi_0\right)
-\frac{S\delta}{\varepsilon_i}\sqrt{2q\varepsilon_sN_d\psi_s}.
\label{eq:cs}
\end{equation}

The first two terms form a weighted mean of $\phi_M-\chi$ and the neutral-level barrier \eqref{eq:neutral}. The third term comes from the depletion charge and lowers the barrier. Because $\psi_s=\phi_{Bn}-\phi_n$, the unknown stands on both sides.

\subsection*{Problem 5: solving for the barrier}

\textbf{Problem.} Solve \eqref{eq:cs} for $\phi_{Bn}$ in closed form, and state when a depleted solution exists.

\textbf{Solution.} Introduce two abbreviations:
\begin{equation}
\phi_{B0}=S(\phi_M-\chi)+(1-S)\left(\frac{E_g}{q}-\phi_0\right),\qquad
\gamma=\frac{\delta}{\varepsilon_i}\sqrt{2q\varepsilon_sN_d}.
\label{eq:abbr}
\end{equation}
Here $\gamma^2$ is a voltage. With $u=\sqrt{\psi_s}$ and $\phi_{Bn}=\phi_n+u^2$, equation~\eqref{eq:cs} becomes a quadratic:
\begin{equation}
u^2+S\gamma u-(\phi_{B0}-\phi_n)=0 .
\end{equation}

The sum of its roots is $-S\gamma$ and their product is $-(\phi_{B0}-\phi_n)$. If $\phi_{B0}>\phi_n$, the product is negative and exactly one root is positive. If $\phi_{B0}\le\phi_n$, no root is positive and the model has no depleted solution. In the first case
\begin{equation}
u=\frac{1}{2}\left[\sqrt{S^2\gamma^2+4(\phi_{B0}-\phi_n)}-S\gamma\right],
\qquad \phi_{Bn}=\phi_n+u^2 .
\label{eq:closed}
\end{equation}
The quadratic also gives $\phi_{Bn}=\phi_{B0}-S\gamma u$, so $S\gamma u$ is the lowering caused by the depletion charge.

\subsection*{Problem 6: limits and slope}

\textbf{Problem.} (a) Find the barrier for $D_{it}\to\infty$ at fixed $\delta>0$. (b) Find it for $\delta\to0$ at fixed $D_{it}$. (c) Decide whether $S=1$ alone gives $\phi_{Bn}=\phi_M-\chi$. (d) Find $d\phi_{Bn}/d\phi_M$ with all other parameters fixed.

\textbf{Solution.} (a) From \eqref{eq:s}, $S\to0$. Then $\phi_{B0}\to E_g/q-\phi_0$ and $S\gamma\to0$. If this limit exceeds $\phi_n$, equation~\eqref{eq:closed} gives the Bardeen limit
\begin{equation}
\phi_{Bn}\to\frac{E_g}{q}-\phi_0 ,
\end{equation}
which does not contain the work function. The Fermi level is pinned at the neutral level.

(b) Now $S\to1$ and $\gamma\to0$ together. If $\phi_M-\chi>\phi_n$, equation~\eqref{eq:closed} gives the Schottky--Mott limit
\begin{equation}
\phi_{Bn}\to\phi_M-\chi .
\end{equation}

(c) It does not. Setting $D_{it}=0$ at fixed $\delta>0$ makes $S=1$ but leaves
\begin{equation}
\phi_{Bn}=\phi_M-\chi-\gamma\sqrt{\psi_s}<\phi_M-\chi .
\end{equation}
The depletion charge still drops a voltage across the layer. The Schottky--Mott value needs this drop to vanish as well, as it does in (b).

(d) Define the depletion capacitance per area from \eqref{eq:qsc}:
\begin{equation}
C_d=\frac{dQ_{sc}}{d\psi_s}=\sqrt{\frac{q\varepsilon_sN_d}{2\psi_s}}=\frac{\varepsilon_s}{W}.
\end{equation}
Differentiating \eqref{eq:cs} with respect to $\phi_M$ gives
\begin{equation}
\frac{d\phi_{Bn}}{d\phi_M}=S-\frac{S\delta}{\varepsilon_i}C_d\,\frac{d\phi_{Bn}}{d\phi_M}.
\end{equation}
With the layer capacitance $C_i=\varepsilon_i/\delta$, the solution is
\begin{equation}
\frac{d\phi_{Bn}}{d\phi_M}=\frac{S}{1+SC_d/C_i}
=\frac{C_i}{C_i+q^2D_{it}+C_d}.
\label{eq:slope}
\end{equation}
The slope is smaller than $S=C_i/(C_i+q^2D_{it})$ because the depletion region adds its own capacitance. The slope equals $S$ when $C_d$ is dropped.

\subsection*{Problem 7: metals on n-GaP}

\textbf{Problem.} Apply the model to n-GaP at 300 K with $N_d$ = 10¹⁷ $\mathrm{cm^{-3}}$. The compiled values are a gap of 2.27 eV (Wing 2021) and a static dielectric constant of 11.1 (Ioffe Institute).

The remaining parameters are assumed and define a model contact:
\begin{itemize}
\item semiconductor: $\chi$ = 3.8 V and $\phi_n$ = 0.1 V;
\item layer: $\delta$ = 0.5 nm and $\varepsilon_i/\varepsilon_0$ = 2;
\item interface states: $\phi_0$ = 0.9 V and $D_{it}$ = 0.5 $\mathrm{eV^{-1}\,nm^{-2}}$;
\item model metals A, B and C: $\phi_M$ = 4.2 V, 4.8 V and 5.4 V.
\end{itemize}
Find (a) $S$, (b) the three barriers, (c) the sign of the interface charge and (d) the slope of the barrier with work function.

\textbf{Solution.} (a) Equation~\eqref{eq:s} gives $S$ = 0.307. For comparison, $S=1/2$ is reached when $q^2D_{it}=C_i$, that is, at $D_{it}$ = 0.221 $\mathrm{eV^{-1}\,nm^{-2}}$. The assumed density is larger, so the neutral level has more weight in $\phi_{B0}$ than the work function.

(b) The neutral-level barrier is $E_g/q-\phi_0$ = 1.37 V. Equation~\eqref{eq:abbr} gives $\gamma^2$ = 2.51 mV. For metal A, $\phi_M-\chi$ = 0.400 V and the weighted mean is $\phi_{B0}$ = 1.07 V. The positive root in \eqref{eq:closed} corresponds to $\psi_s=u^2$ = 0.958 V. Adding $\phi_n$ yields $\phi_{Bn}$ = 1.06 V. The same steps for all three metals give:

\begin{center}
\begin{tabular}{lcccc}
Metal & $\phi_M-\chi$ (V) & $\phi_{B0}$ (V) & $\phi_{Bn}$ (V) & $\phi_{B0}-\phi_{Bn}$ (mV)\\
\hline
A & 0.400 & 1.07 & 1.06 & 15.0\\
B & 1.00 & 1.26 & 1.24 & 16.4\\
C & 1.60 & 1.44 & 1.42 & 17.7
\end{tabular}
\end{center}

All three barriers lie between $\phi_n$ and $E_g/q$, so the surface is depleted and the Fermi level is inside the gap, as Problems 1 and 2 require.

(c) Equation~\eqref{eq:qss} gives $Q_{ss}/q$ = −0.156 $\mathrm{nm^{-2}}$ for A, −0.0649 $\mathrm{nm^{-2}}$ for B and 0.0264 $\mathrm{nm^{-2}}$ for C. With A and B the barrier is below the neutral-level value, the Fermi level is above the neutral level and the states are negative. With C the order is reversed and the states are positive.

The charges can be checked against the total potential difference. Adding \eqref{eq:psis} and \eqref{eq:droplevels} gives
\begin{equation}
\Delta+\psi_s=\phi_M-\chi-\phi_n .
\end{equation}
For metal A the depletion charge is $Q_{sc}/q$ = 0.0108 $\mathrm{nm^{-2}}$, and \eqref{eq:dropcharges} gives $\Delta$ = −0.658 V. Together with $\psi_s$ = 0.958 V this makes 0.300 V, which equals $\phi_M-\chi-\phi_n$.

(d) From A to C the work function rises by 1.20 V in units of $q$, while the barrier rises by 0.365 V. The mean slope is 0.304. Equation~\eqref{eq:slope}, evaluated at metal B, gives 0.304. Both are below $S$ = 0.307, because the depletion capacitance adds to that of the interface states. In this model contact, the interface states therefore pass less than a third of a change in work function on to the barrier.